# Immersion tin on copper: a growing deposit, a lighter sample: verification in Python

```python
"""
Immersion tin on copper: a growing deposit can make the sample lighter.
Result under test: mass change per tin atom = m_sn - 2*m_cu/(1+x),
where x is the share of departing copper atoms that leave as copper(II).
For x=0 it is negative. Areal change = (h/v_sn) times this mass change;
h is mean tin thickness and v_sn is volume per tin atom.
Also tested: random coverage, growth by copper diffusion through tin,
and ideal equilibrium of free copper ions with tin(II).
Atomic masses are in u, lengths in nm, electrode energies in eV.
"""
import math
import numpy as np
import mpmath as mp
from scipy import constants as const

m_sn, m_cu, m_o = 118.71, 63.546, 15.999
a_sn, c_sn, a_cu = 0.583, 0.318, 0.361
v_sn = a_sn**2 * c_sn / 4
v_cu = a_cu**3 / 4
thickness = 1000.0
plating_time = 600.0
temperature = 343.0
u_nm2_to_ug_cm2 = const.atomic_mass * 1e9 * 1e14


def mass_per_tin(share_ii):
    return m_sn - 2 * m_cu / (1 + share_ii)


def areal_change(share_ii):
    return thickness / v_sn * mass_per_tin(share_ii) * u_nm2_to_ug_cm2


critical_share = 2 * m_cu / m_sn - 1

# Atom ledger: copper leaves electrons behind; two electrons discharge one tin ion.
rng = np.random.default_rng(731)


def exchange_atoms(copper_count, share_ii, columns):
    released = 1 + (rng.random(copper_count) < share_ii).astype(int)
    landing = rng.integers(columns, size=copper_count)
    heights = np.zeros(columns, dtype=int)
    electrons = 0
    tin_count = 0
    mass = 0.0
    bare_at_two = None
    for charge in released:
        mass -= m_cu
        electrons += int(charge)
        while electrons >= 2:
            heights[landing[tin_count]] += 1
            tin_count += 1
            mass += m_sn
            electrons -= 2
            if tin_count == 2 * columns:
                bare_at_two = np.mean(heights == 0)
    return mass / tin_count, bare_at_two, heights


simulated = {}
for share in (0.0, 0.03, 0.12):
    simulated[share] = exchange_atoms(100000, share, 2500)
    # Five standard deviations of the sampled copper valence are about 0.5 u.
    assert abs(simulated[share][0] - mass_per_tin(share)) < 0.5
assert simulated[0.0][0] < 0 and simulated[0.03][0] < 0
assert simulated[0.12][0] > 0
assert 0.03 < critical_share < 0.12
bare_simulated = simulated[0.0][1]
assert abs(bare_simulated - math.exp(-2)) < 0.03
assert simulated[0.0][2].min() > 0

# Count whole crystal cells in a cube of tin, then remove the exchanged copper.
side = 1000.0
tin_atoms = 4 * int(side / a_sn)**2 * int(thickness / c_sn)
copper_atoms = 2 * tin_atoms
counted_change = (tin_atoms * m_sn - copper_atoms * m_cu) / side**2
counted_change *= u_nm2_to_ug_cm2
copper_per_layer = 4 * int(side / a_cu)**2
counted_recession = copper_atoms / copper_per_layer * a_cu
net_change = areal_change(0.0)
recession = 2 * thickness * v_cu / v_sn
# Incomplete cells at the cube faces cause errors below 0.2 percent.
assert abs(counted_change / net_change - 1) < 0.002
assert abs(counted_recession / recession - 1) < 0.002
assert net_change < 0 and recession < thickness


# Diffusion in a growing layer, on a coordinate stretched with its thickness.
def grow_layer(inner_fraction, end_time, cells=20):
    s = np.linspace(0, 1, cells + 1)
    ds = s[1]
    dt = 0.3 * ds**2
    steps = math.ceil(end_time / dt)
    dt = end_time / steps
    fraction = inner_fraction * (1 - s)
    height = 1.0
    for _ in range(steps):
        slope = (3*fraction[-1] - 4*fraction[-2] + fraction[-3]) / (2*ds)
        speed = -0.5 * slope / height
        second = (fraction[2:] - 2*fraction[1:-1] + fraction[:-2]) / ds**2
        first = (fraction[2:] - fraction[:-2]) / (2*ds)
        fraction[1:-1] += dt * (second / height**2
                               + s[1:-1] * speed / height * first)
        height += dt * speed
    return height


inner_fraction = 0.02
end_time = 50.0
final_height = grow_layer(inner_fraction, end_time)
growth_ratio = (final_height**2 - 1) / (inner_fraction * end_time)
# The quasi-steady law omits corrections of order the copper fraction.
assert abs(growth_ratio - 1) < inner_fraction
required_permeability = (thickness * 1e-7)**2 / plating_time

# Free-energy minimum for tin(II), copper(I) and copper(II) at fixed charge.
# Room-temperature electrode energies are used at 343 K without correction.
# Standard entropies would roughly double the free copper(I) activity, lower
# the copper(II)/copper(I) ratio about fivefold and raise the ligand preference
# at mass reversal to about 3e4.
energy_cu1, energy_cu2, energy_sn = 0.52, 0.34, -0.14
tin_activity = 0.1
kt = const.k * temperature / const.e
free_cu1 = math.sqrt(tin_activity) * math.exp(-(energy_cu1-energy_sn)/kt)
free_cu2 = tin_activity * math.exp(-2*(energy_cu2-energy_sn)/kt)
mp.mp.dps = 60


def free_energy(cu1, cu2):
    sn = mp.mpf(tin_activity) - (cu1 + 2*cu2) / 2
    return (cu1 * (energy_cu1 + kt*(mp.log(cu1)-1))
            + cu2 * (2*energy_cu2 + kt*(mp.log(cu2)-1))
            + sn * (2*energy_sn + kt*(mp.log(sn)-1)))


point = [mp.mpf(free_cu1), mp.mpf(free_cu2)]
for index in range(2):
    step = point[index] * mp.mpf("1e-10")
    upper, lower = point.copy(), point.copy()
    upper[index] += step
    lower[index] -= step
    gradient = (free_energy(*upper) - free_energy(*lower)) / (2*step)
    assert abs(gradient) < mp.mpf("1e-8")
free_ratio = free_cu2 / free_cu1
assert free_ratio < critical_share / (1-critical_share)
ligand_preference_limit = critical_share / (1-critical_share) / free_ratio
dissolved_copper = 0.01
binding_factor = dissolved_copper / free_cu1
binding_energy = kt * math.log(binding_factor)

# Masses and neglected effects for the same layer.
tin_gain = thickness / v_sn * m_sn * u_nm2_to_ug_cm2
copper_loss = 2 * thickness / v_sn * m_cu * u_nm2_to_ug_cm2
tin_density = m_sn / v_sn * const.atomic_mass * 1e24
false_thickness = net_change / tin_density * 10
oxide_thickness, oxide_density = 3.0, 7.0
oxygen_share = 2*m_o / (m_sn + 2*m_o)
oxide_gain = oxide_thickness * oxide_density * oxygen_share * 0.1
pore_share, liquid_density = 0.01, 1.0
liquid_gain = thickness * pore_share * liquid_density * 0.1
alloy_thickness, alloy_density = 200.0, 8.3
alloy_mass = 6*m_cu + 5*m_sn
alloy_volume_per_tin = alloy_mass*const.atomic_mass*1e24/(5*alloy_density)
tin_consumed = alloy_thickness * v_sn / alloy_volume_per_tin
oxygen_concentration = 1e-7
oxygen_diffusion = 5e-5
still_layer = 0.01
oxygen_flux = oxygen_diffusion * oxygen_concentration / still_layer
corrosion_loss = 4*oxygen_flux*plating_time*m_cu*1e6
coupon_area = 25.0


def show(label, value, unit, form=".4g"):
    print(f"{label}: {value:{form}} {unit}")


show("atomic mass of tin", m_sn, "u", ".3f")
show("atomic mass of copper", m_cu, "u", ".3f")
show("tin lattice length a, rough", a_sn, "nm")
show("tin lattice length c, rough", c_sn, "nm")
show("copper lattice length, rough", a_cu, "nm")
show("volume per tin atom", v_sn, "nm^3", ".5f")
show("volume per copper atom", v_cu, "nm^3", ".5f")
show("mass change per tin, copper(I)", mass_per_tin(0), "u", ".3f")
show("mass change per tin, copper(II)", mass_per_tin(1), "u", ".3f")
show("critical copper(II) share", 100*critical_share, "%", ".2f")
for share in (0.0, 0.03, 0.12):
    show(f"simulated mass per tin at copper(II) share {share:.2f}",
         simulated[share][0], "u", ".3f")
show("simulated bare fraction at 2 tin per column", bare_simulated, "(1)")
show("random-landing bare fraction", math.exp(-2), "(1)")
show("final smallest simulated tin count", simulated[0.0][2].min(), "atoms")
show("mean tin thickness", thickness, "nm", ".0f")
show("tin density from lattice", tin_density, "g/cm^3", ".3f")
show("tin gained", tin_gain, "ug/cm^2", ".1f")
show("copper lost as copper(I)", copper_loss, "ug/cm^2", ".1f")
show("net mass change, copper(I)", net_change, "ug/cm^2", ".1f")
show("net mass change, copper(II)", areal_change(1), "ug/cm^2", ".1f")
show("coupon total exposed area", coupon_area, "cm^2", ".0f")
show("coupon mass change", net_change*coupon_area/1000, "mg", ".2f")
show("copper recession", recession, "nm", ".1f")
show("sample thickness rise without voids or alloying", thickness-recession, "nm", ".1f")
show("false tin thickness from net weight", false_thickness, "nm", ".1f")
show("plating time", plating_time, "s", ".0f")
show("diffusion growth, numerical/simple law", growth_ratio, "(1)", ".4f")
show("required copper D times fraction", required_permeability, "cm^2/s")
show("temperature", temperature, "K", ".0f")
show("copper(I)/copper electrode energy, rough", energy_cu1, "eV")
show("copper(II)/copper electrode energy, rough", energy_cu2, "eV")
show("tin(II)/tin electrode energy, rough", energy_sn, "eV")
show("tin(II) activity", tin_activity, "(1)")
show("equilibrium free copper(I) activity", free_cu1, "(1)", ".2e")
show("equilibrium free copper(II) activity", free_cu2, "(1)", ".2e")
show("free copper(II)/copper(I)", free_ratio, "(1)", ".2e")
show("ligand preference for copper(II) at mass reversal, room-temperature energies",
     ligand_preference_limit, "(1)", ".2e")
show("chosen total dissolved copper(I)", dissolved_copper, "mol/L")
show("total/free copper(I) needed at equilibrium", binding_factor, "(1)", ".2e")
show("corresponding ligand energy shift", binding_energy, "eV", ".3f")
show("tin(IV) oxide thickness, rough", oxide_thickness, "nm")
show("tin(IV) oxide density, rough", oxide_density, "g/cm^3")
show("oxygen mass gained in oxide", oxide_gain, "ug/cm^2", ".2f")
show("tin thickness where oxide cancels loss",
     thickness*oxide_gain/abs(net_change), "nm", ".1f")
show("liquid-filled pore share", 100*pore_share, "%")
show("trapped liquid mass", liquid_gain, "ug/cm^2", ".2f")
show("Cu6Sn5 layer thickness, rough", alloy_thickness, "nm", ".0f")
show("Cu6Sn5 density, rough", alloy_density, "g/cm^3")
show("free tin thickness consumed", tin_consumed, "nm", ".1f")
show("dissolved oxygen, rough", oxygen_concentration, "mol/cm^3", ".1e")
show("oxygen diffusion coefficient, rough", oxygen_diffusion, "cm^2/s", ".1e")
show("still liquid layer, rough", still_layer, "cm")
show("oxygen-limited extra copper loss", corrosion_loss, "ug/cm^2", ".1f")
print("done: every assertion held")
```

Output:

```
atomic mass of tin: 118.710 u
atomic mass of copper: 63.546 u
tin lattice length a, rough: 0.583 nm
tin lattice length c, rough: 0.318 nm
copper lattice length, rough: 0.361 nm
volume per tin atom: 0.02702 nm^3
volume per copper atom: 0.01176 nm^3
mass change per tin, copper(I): -8.382 u
mass change per tin, copper(II): 55.164 u
critical copper(II) share: 7.06 %
simulated mass per tin at copper(II) share 0.00: -8.382 u
simulated mass per tin at copper(II) share 0.03: -4.771 u
simulated mass per tin at copper(II) share 0.12: 5.125 u
simulated bare fraction at 2 tin per column: 0.1328 (1)
random-landing bare fraction: 0.1353 (1)
final smallest simulated tin count: 8 atoms
mean tin thickness: 1000 nm
tin density from lattice: 7.295 g/cm^3
tin gained: 729.5 ug/cm^2
copper lost as copper(I): 781.0 ug/cm^2
net mass change, copper(I): -51.5 ug/cm^2
net mass change, copper(II): 339.0 ug/cm^2
coupon total exposed area: 25 cm^2
coupon mass change: -1.29 mg
copper recession: 870.5 nm
sample thickness rise without voids or alloying: 129.5 nm
false tin thickness from net weight: -70.6 nm
plating time: 600 s
diffusion growth, numerical/simple law: 0.9967 (1)
required copper D times fraction: 1.667e-11 cm^2/s
temperature: 343 K
copper(I)/copper electrode energy, rough: 0.52 eV
copper(II)/copper electrode energy, rough: 0.34 eV
tin(II)/tin electrode energy, rough: -0.14 eV
tin(II) activity: 0.1 (1)
equilibrium free copper(I) activity: 6.35e-11 (1)
equilibrium free copper(II) activity: 7.84e-16 (1)
free copper(II)/copper(I): 1.24e-05 (1)
ligand preference for copper(II) at mass reversal, room-temperature energies: 6.15e+03 (1)
chosen total dissolved copper(I): 0.01 mol/L
total/free copper(I) needed at equilibrium: 1.58e+08 (1)
corresponding ligand energy shift: 0.558 eV
tin(IV) oxide thickness, rough: 3 nm
tin(IV) oxide density, rough: 7 g/cm^3
oxygen mass gained in oxide: 0.45 ug/cm^2
tin thickness where oxide cancels loss: 8.7 nm
liquid-filled pore share: 1 %
trapped liquid mass: 1.00 ug/cm^2
Cu6Sn5 layer thickness, rough: 200 nm
Cu6Sn5 density, rough: 8.3 g/cm^3
free tin thickness consumed: 138.5 nm
dissolved oxygen, rough: 1.0e-07 mol/cm^3
oxygen diffusion coefficient, rough: 5.0e-05 cm^2/s
still liquid layer, rough: 0.01 cm
oxygen-limited extra copper loss: 76.3 ug/cm^2
done: every assertion held
```
